# Why one ultrasoft projector leaves a curvature error: a square-well model: a numerical check

```python
"""
Result under test: a one-projector ultrasoft s channel matches the all-electron
logarithmic derivative L(E)=u'(rc)/u(rc) in value and slope at e1, but has the error
    L_PS - L_AE = C (E-e1)^2 + ...,   C = g (A - N^2 X),
    X = 1/(w M) - g/(L1 - Lloc).
g = 2m/hbar^2; N, M = core norms of the all-electron and pseudo waves (value 1 at rc);
A = <u|du/dE> at fixed boundary value; w = e1 - W - p^2/g; W = constant local
potential in the core; Lloc = log derivative of the local potential alone.
The all-electron potential is a well of depth V0 and radius a; D = (N-M)/N.
Energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

g = 2 * sc.m_e / sc.hbar**2 * sc.e * 1e-18
e1 = -10.0
kappa = np.sqrt(-g * e1)


def first_branch(lam):
    """Solve y cot(y) = lam for negative lam, with pi/2 < y < pi."""
    return brentq(lambda y: y * np.cos(y) - lam * np.sin(y),
                  np.pi / 2, np.pi, xtol=1e-14)


def well_depth(a):
    return (first_branch(-kappa * a) / a)**2 / g - e1


def ae_log_derivative(E, a, V0, rc):
    q, K = np.sqrt(g * (E + V0)), np.sqrt(-g * E)
    f, t = q / np.tan(q * a), K * (rc - a)
    return K * (K * np.sinh(t) + f * np.cosh(t)) / (K * np.cosh(t) + f * np.sinh(t))


def ae_norm_response(a, rc):
    """Closed forms of N and A at e1."""
    lam = -kappa * a
    s = first_branch(lam)**2
    d1 = (lam - lam**2 - s) / (2 * s)
    d2 = (-(1 + 2 * lam) * d1 - 1) / (2 * s)
    t = rc - a
    grow = np.exp(2 * kappa * t)
    G = -a * d1 + 1 / (2 * kappa)
    N = G * grow - 1 / (2 * kappa)
    integral = (G**2 * (grow - 1) / (2 * kappa) - G * t / kappa
                + (1 - 1 / grow) / (8 * kappa**3))
    return N, grow * (-0.5 * d2 * g * a**3 + g * integral)


def pseudo_norm_x(rc, W=0.0):
    lam = -kappa * rc
    y = first_branch(lam)
    M = rc / 2 * (1 + lam * (lam - 1) / y**2)
    w = e1 - W - (y / rc)**2 / g
    K = np.sqrt(g * (W - e1))
    return M, 1 / (w * M) - g / (-kappa - K / np.tanh(K * rc))


def error_data(a, rc, W=0.0):
    """Return N, M, D, gap A/N^2-X, C and energy-shift coefficient."""
    N, A = ae_norm_response(a, rc)
    M, X = pseudo_norm_x(rc, W)
    C = g * (A - N**2 * X)
    return N, M, 1 - M / N, A / N**2 - X, C, C / (g * N)


def radius_for_deficit(D, rc):
    if D == 0:
        return rc
    target = pseudo_norm_x(rc)[0] / (1 - D)
    return brentq(lambda a: ae_norm_response(a, rc)[0] - target,
                  0.02 * rc, rc, xtol=1e-14)


# Chebyshev differentiation and quadrature on [-1, 1]
n = 20
xc = np.cos(np.pi * np.arange(n + 1) / n)
cc = np.ones(n + 1)
cc[0] = cc[-1] = 2
cc *= (-1)**np.arange(n + 1)
diff = np.outer(cc, 1 / cc) / (xc[:, None] - xc[None, :] + np.eye(n + 1))
diff -= np.diag(diff.sum(axis=1))
moments = np.array([0 if j % 2 else 2 / (1 - j**2) for j in range(n + 1)])
weights = np.linalg.solve(np.polynomial.chebyshev.chebvander(xc, n).T, moments)
xg, wg = np.polynomial.legendre.leggauss(30)


def ae_wave_samples(E, a, V0, rc):
    """All-electron wave at Gauss points of both regions, value 1 at rc."""
    q, K = np.sqrt(g * (E + V0)), np.sqrt(-g * E)
    f = q / np.tan(q * a)
    t = (rc - a) * (xg + 1) / 2
    inside = np.sin(q * a * (xg + 1) / 2) / np.sin(q * a)
    outside = np.cosh(K * t) + f / K * np.sinh(K * t)
    edge = np.cosh(K * (rc - a)) + f / K * np.sinh(K * (rc - a))
    return np.concatenate([inside, outside]) / edge


def build_pseudo(refs, a, rc, W=0.0, augment=True):
    """Return L_PS(E) from a direct solution, and the coupling matrix."""
    V0 = well_depth(a)
    refs = np.array(refs, dtype=float)
    r, wr = rc * (xc + 1) / 2, weights * rc / 2
    d = diff * 2 / rc
    kinetic = -(d @ d) / g
    phi = []
    for E in refs:
        y = first_branch(rc * ae_log_derivative(E, a, V0, rc))
        phi.append(np.sin(y * r / rc) / np.sin(y))
    phi = np.array(phi).T
    chi = phi * (refs - W) - kinetic @ phi
    B = phi.T @ (wr[:, None] * chi)
    beta = chi @ np.linalg.inv(B)
    psi = np.array([ae_wave_samples(E, a, V0, rc) for E in refs]).T
    wpsi = np.concatenate([wg * a / 2, wg * (rc - a) / 2])
    Q = psi.T @ (wpsi[:, None] * psi) - phi.T @ (wr[:, None] * phi)
    if not augment:
        Q = np.zeros_like(Q)
    coupling = B + Q * refs[None, :]

    def log_derivative(E):
        op = kinetic + (W - E) * np.eye(n + 1)
        op = op + beta @ (coupling - E * Q) @ (beta.T * wr)
        op[0], op[-1] = 0, 0
        op[0, 0] = op[-1, -1] = 1
        rhs = np.zeros(n + 1)
        rhs[0] = 1
        return (d @ np.linalg.solve(op, rhs))[0]
    return log_derivative, coupling


def slope_curvature(func, E, h=0.05):
    """First derivative and half the second derivative."""
    m2, m1, z, p1, p2 = [func(E + j * h) for j in range(-2, 3)]
    return ((m2 - 8 * m1 + 8 * p1 - p2) / (12 * h),
            (-m2 + 16 * m1 - 30 * z + 16 * p1 - p2) / (24 * h**2))


def check_case(a, rc, W=0.0):
    V0 = well_depth(a)
    N, M, D, gap, C, shift = error_data(a, rc, W)
    A = ae_norm_response(a, rc)[1]
    ae = lambda E: ae_log_derivative(E, a, V0, rc)
    ps, _ = build_pseudo([e1], a, rc, W)
    sa, ca = slope_curvature(ae, e1)
    sp, cp = slope_curvature(ps, e1)
    assert abs(ps(e1) - ae(e1)) < 1e-7
    assert np.isclose(sa, -g * N, rtol=1e-5)
    assert np.isclose(sp, sa, rtol=1e-5)
    assert np.isclose(ca, -g * A, rtol=1e-4)
    # differencing noise and truncation are small compared with this tolerance
    assert np.isclose(cp - ca, C, rtol=2e-3, atol=1e-6)


# Direct integration of the all-electron equation
a0, rc0 = 0.05, 0.10
V00 = well_depth(a0)
state = [0.0, 1.0]
for left, right, V in ((0, a0, -V00), (a0, rc0, 0.0)):
    sol = solve_ivp(lambda r, u: [u[1], g * (V + 9.0) * u[0]], (left, right),
                    state, method='DOP853', rtol=1e-11, atol=1e-14)
    state = sol.y[:, -1]
assert np.isclose(state[1] / state[0], ae_log_derivative(-9.0, a0, V00, rc0), rtol=1e-7)

print(f"g = 2m/hbar^2 = {g:.5f} eV^-1 nm^-2")
print(f"e1 = {e1:.1f} eV; kappa = {kappa:.4f} nm^-1")
print(f"Reference well: a = {a0:.2f} nm, V0 = {V00:.3f} eV")
print("Units below: a, rc, N, M in nm; D dimensionless;")
print("gap in eV^-1 nm^-1; C in nm^-1 eV^-2; shift in eV^-1")


def print_row(a, rc):
    N, M, D, gap, C, shift = error_data(a, rc)
    print(f"{a:.5f} {rc:.2f} {N:.5f} {M:.5f} {D:.3f} {gap:.5f} {C:.6f} {shift:.6f}")


heading = "a rc N M D gap C shift"
print("Fixed atom, growing core radius:")
print(heading)
for rc in (0.06, 0.07, 0.08, 0.09, 0.10):
    check_case(a0, rc)
    print_row(a0, rc)
scan = np.array([error_data(a0, rc)[4:] for rc in np.linspace(0.06, 0.10, 41)])
assert np.all(scan > 0) and np.all(np.diff(scan, axis=0) > 0)

print("Fixed core radius, growing norm deficit:")
print(heading)
for D in (0.0, 0.25, 0.5, 0.7):
    a = radius_for_deficit(D, rc0)
    check_case(a, rc0)
    print_row(a, rc0)
D_grid = np.linspace(0, 0.7, 71)
C_grid = np.array([error_data(radius_for_deficit(D, rc0), rc0)[4] for D in D_grid])
lowest = int(np.argmin(C_grid))
assert D_grid[lowest] <= 0.05 and np.all(np.diff(C_grid[lowest:]) > 0)
shifts = [error_data(radius_for_deficit(D, rc0), rc0)[5] for D in (0.25, 0.5, 0.7)]
assert np.all(np.diff(shifts) > 0)
print(f"Smallest C on this scan is at D = {D_grid[lowest]:.2f}")
print(f"C(D=0.02)/C(D=0) = {C_grid[2] / C_grid[0]:.5f}")

print("Fixed norm deficit, growing core radius:")
print(heading)
for rc in (0.06, 0.08, 0.10):
    a = radius_for_deficit(0.5, rc)
    check_case(a, rc)
    print_row(a, rc)
scan = np.array([error_data(radius_for_deficit(0.5, rc), rc)[4:]
                 for rc in np.linspace(0.06, 0.10, 41)])
assert np.all(np.diff(scan, axis=0) > 0)

# Augmentation repairs the slope and multiplies the pseudo curvature
N, M, D, gap, C, shift = error_data(a0, rc0)
ae = lambda E: ae_log_derivative(E, a0, V00, rc0)
one, _ = build_pseudo([e1], a0, rc0)
bare, _ = build_pseudo([e1], a0, rc0, augment=False)
s_aug, c_aug = slope_curvature(one, e1)
s_bare, c_bare = slope_curvature(bare, e1)
assert np.isclose(s_bare, -g * M, rtol=1e-5)
assert np.isclose(c_aug / c_bare, (N / M)**2, rtol=1e-4)
c_ae = slope_curvature(ae, e1)[1]
print("Reference atom at rc = 0.10 nm:")
print(f"Slope without augmentation: {s_bare:.5f} nm^-1 eV^-1")
print(f"Slope with augmentation: {s_aug:.5f} nm^-1 eV^-1")
print(f"Half second derivative, no augmentation: {c_bare:.5f} nm^-1 eV^-2")
print(f"Half second derivative, augmented: {c_aug:.5f} nm^-1 eV^-2")
print(f"Half second derivative, all-electron: {c_ae:.5f} nm^-1 eV^-2")
print(f"Curvature amplification (N/M)^2 = {(N / M)**2:.4f}")

# Energy at which the pseudo system meets the same boundary condition
step = 0.01
target = ae(e1 + step)
moved = brentq(lambda E: one(E) - target, e1, e1 + 2 * step, xtol=1e-13)
assert np.isclose((moved - e1 - step) / step**2, shift, rtol=0.03)

print("Effect of the constant local potential W:")
for W in (-5.0, 0.0, 5.0):
    check_case(a0, rc0, W)
    by_D = [error_data(radius_for_deficit(D, rc0), rc0, W)[4] for D in (0, .25, .5, .7)]
    by_rc = [error_data(radius_for_deficit(.5, rc), rc, W)[4] for rc in (.06, .08, .10)]
    assert np.all(np.diff(by_D) > 0) and np.all(np.diff(by_rc) > 0)
    print(f"W = {W:.1f} eV: C = {error_data(a0, rc0, W)[4]:.6f} nm^-1 eV^-2")

# A second reference energy
e2 = e1 + 2.0
two, coupling = build_pseudo([e1, e2], a0, rc0)
assert np.allclose(coupling, coupling.T, rtol=1e-6, atol=1e-7)
for E in (e1, e2):
    assert abs(two(E) - ae(E)) < 1e-6
    assert np.isclose(slope_curvature(two, E)[0], slope_curvature(ae, E)[0], rtol=1e-4)
print(f"Second reference energy e2 = {e2:.1f} eV")
print("Error L_PS-L_AE in nm^-1, one and two projectors:")
for E in (e1 - 1, e1 + 1):
    err1, err2 = one(E) - ae(E), two(E) - ae(E)
    assert abs(err2) < abs(err1)
    print(f"E = {E:.1f} eV: {err1:.6f}, {err2:.3e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
g = 2m/hbar^2 = 26.24684 eV^-1 nm^-2
e1 = -10.0 eV; kappa = 16.2009 nm^-1
Reference well: a = 0.05 nm, V0 = 68.683 eV
Units below: a, rc, N, M in nm; D dimensionless;
gap in eV^-1 nm^-1; C in nm^-1 eV^-2; shift in eV^-1
Fixed atom, growing core radius:
a rc N M D gap C shift
0.05000 0.06 0.05954 0.04410 0.259 0.03807 0.003542 0.002267
0.05000 0.07 0.09413 0.05474 0.419 0.06418 0.014927 0.006042
0.05000 0.08 0.14197 0.06649 0.532 0.09225 0.048799 0.013096
0.05000 0.09 0.20810 0.07945 0.618 0.11815 0.134297 0.024587
0.05000 0.10 0.29955 0.09367 0.687 0.14029 0.330384 0.042022
Fixed core radius, growing norm deficit:
a rc N M D gap C shift
0.10000 0.10 0.09367 0.09367 0.000 0.07281 0.016768 0.006820
0.08896 0.10 0.12489 0.09367 0.250 0.05848 0.023942 0.007304
0.07187 0.10 0.18734 0.09367 0.500 0.08441 0.077757 0.015814
0.04796 0.10 0.31223 0.09367 0.700 0.14560 0.372556 0.045461
Smallest C on this scan is at D = 0.00
C(D=0.02)/C(D=0) = 1.00683
Fixed norm deficit, growing core radius:
a rc N M D gap C shift
0.03486 0.06 0.08820 0.04410 0.500 0.08142 0.016625 0.007181
0.05287 0.08 0.13299 0.06649 0.500 0.08385 0.038924 0.011151
0.07187 0.10 0.18734 0.09367 0.500 0.08441 0.077757 0.015814
Reference atom at rc = 0.10 nm:
Slope without augmentation: -2.45854 nm^-1 eV^-1
Slope with augmentation: -7.86217 nm^-1 eV^-1
Half second derivative, no augmentation: -0.09303 nm^-1 eV^-2
Half second derivative, augmented: -0.95135 nm^-1 eV^-2
Half second derivative, all-electron: -1.28174 nm^-1 eV^-2
Curvature amplification (N/M)^2 = 10.2266
Effect of the constant local potential W:
W = -5.0 eV: C = 0.306420 nm^-1 eV^-2
W = 0.0 eV: C = 0.330384 nm^-1 eV^-2
W = 5.0 eV: C = 0.352503 nm^-1 eV^-2
Second reference energy e2 = -8.0 eV
Error L_PS-L_AE in nm^-1, one and two projectors:
E = -11.0 eV: 0.249634, 2.398e-05
E = -9.0 eV: 0.457733, 5.475e-06
ALL CHECKS PASSED
```
